# Two Switching Paths, Two Spontaneous Polarizations in Orthorhombic Hafnia

## Definitions and conventions

Let $e>0$, and let $c$ be the polar edge of an orthorhombic cell of volume $\Omega=abc$. The cell holds four Hf ions of formal charge $+4e$ and eight O ions of formal charge $-2e$. Hf planes lie $h=c/2$ apart along $z$. Four of the oxygens are active: they sit off the midplane between two Hf planes by a distance $\delta$. In state $S_+$ they are displaced to $-\delta$, in state $S_-$ to $+\delta$. The model is the fluorite structure with half of its oxygen columns displaced in this way. Each active column has one oxygen per period $h$ and occupies an area $A=ab/2$.

For a periodic solid the bulk quantity that has a definite value is the change of polarization along a path, because it is the integrated current density. With the cell fixed and ions carrying formal charges,

$$\Delta P=\frac1\Omega\sum_i q_i\,\Delta z_i .$$

The spontaneous polarization of $S_+$ is defined here as half the change from $S_-$ to $S_+$, at zero field: $P_s=\Delta P/2$. This definition contains a path. Two calculations can agree on the crystal and still disagree on $P_s$.

## Two ways to reach the same crystal

On the non-crossing path N, each active oxygen goes from $+\delta$ to $-\delta$ through its midplane, so $\Delta z=-2\delta$. Four ions of charge $-2e$ give

$$\Delta P_N=\frac{4(-2e)(-2\delta)}{\Omega}=\frac{16e\delta}{\Omega},\qquad P_{s,N}=\frac{8e\delta}{\Omega}.$$

On the crossing path C, each oxygen moves up through an Hf plane and stops at $-\delta$ from the next midplane. Midplanes are $c/2$ apart, so $\Delta z=c/2-2\delta$, and

$$\Delta P_C=-\frac{8e}{\Omega}\left(\frac c2-2\delta\right),\qquad P_{s,C}=-\frac{8e}{\Omega}\left(\frac c4-\delta\right).$$

The final crystals are identical. Every oxygen in a column has taken the place that its upper neighbour takes on path N, and oxygens carry no labels. This holds for the straight columns of the model. In the real orthorhombic crystal the active columns zigzag, and reaching the same final crystal by path N also needs a sideways oxygen shift of roughly 0.1 nm, which does not change the formal dipole along $z$. The dipoles carried are not identical:

$$\Delta P_N-\Delta P_C=\frac{16e\delta+4ec-16e\delta}{abc}=\frac{4e}{ab}=\frac{2e}{A}.$$

The offset $\delta$ has cancelled. The result $2e/A$ is the polarization quantum of the column: one charge $2e$ moved by one period $h$, divided by the volume $hA$.

Since $P_s$ is half a change, the two spontaneous polarizations differ by $2e/(ab)$. That is one quantum of the full cell, in which moving one oxygen, or one pair of electrons, by $c$ changes $P$ by $2ec/\Omega=2e/(ab)$.

## Numbers for hafnia

Take the rough values $a=0.52$ nm, $b=c=0.50$ nm and $\delta=0.05$ nm. Then $\Omega=0.130$ nm³, and $1\,e/\text{nm}^2=16.022$ μC/cm². For path N,

$$P_{s,N}=\frac{8(0.05)}{0.130}\times16.022=49.3\ \mu\text{C/cm}^2 .$$

For path C the length $c/4-\delta$ is $0.075$ nm, so

$$P_{s,C}=-\frac{8(0.075)}{0.130}\times16.022=-73.9\ \mu\text{C/cm}^2 .$$

They differ by 123.2 μC/cm², the value of $2e/(ab)$. The full changes are 98.6 and −147.9 μC/cm², which differ by 246.5 μC/cm².

The magnitudes differ because the oxygen is closer to its midplane than to the nearest Hf plane. They would be equal at $\delta=c/8$. As $\delta\to0$, path N gives zero, while path C still gives $-e/A$ for half of its change: the oxygens have moved by a whole period although the crystal has not changed.

## What the sign means

In a uniform field $E$ along $+z$, the field does work $E\Omega\Delta P$ per cell at leading order in $E$. At 2 MV/cm, or 0.2 V/nm, the change from $S_-$ to $S_+$ yields $0.2\times16\times0.05=0.160$ eV by path N and $-0.240$ eV by path C. On path N the field therefore favours $S_+$. On path C it favours the reverse change, from $S_+$ to $S_-$.

In both cases the field pushes oxygen downward. Starting from $S_-$, a downward step through the midplane ends in $S_+$. Starting from $S_+$, a further downward step through the Hf plane ends in $S_-$. The sign of $P_s$ thus tells which crystal the field selects when that path is followed. Turning the crystal or the $z$ axis over also reverses the sign, so the orientation must be stated too.

## The quantum is charge at the ends

Consider a finite column of $n$ periods. After path C its ions coincide with those after path N, except that one O²⁻ is missing at the bottom and one has been added at the top. This changes the dipole by $-2e\,nh$. Division by the volume $nhA$ gives $-2e/A$ for every $n$. An explicit column of 12 periods shows one transferred ion and a difference of 246.5 μC/cm².

The interior alone therefore cannot fix the end charge. In an interface calculation, adding a quantum to $P$ without moving the corresponding ions or electrons at the ends would create a charge that the structure does not contain.

## Why a third value can appear

A calculation of formal polarization from ions and electronic Berry phases gives a set of values spaced by $2e/(ab)$, for spin-paired electrons and even core charges. Suppose only the end states are computed and the smallest difference is chosen. Path N requires 98.6 μC/cm², which exceeds half the spacing, 61.6 μC/cm². The smallest choice is instead

$$98.6-123.2=-24.6\ \mu\text{C/cm}^2,$$

and its half is −12.3 μC/cm². This value belongs to a mixed path, on which one of the two active columns in the cell crosses and the other does not. It is a small difference of large numbers and depends strongly on the charges: the chain below gives −4.9 μC/cm² for the change, and a mean oxygen charge of $-2.5e$ on path N gives zero.

The midpoints show how it differs from the other two. Measure the formal dipole of a cell in units of $ec$, modulo 2.

- **Path N:** the Hf ions contribute $4\times2\times\tfrac12=4$. The eight oxygens, four at $c/4$ and four at $3c/4$, contribute $-2\times4=-8$. The sum is $-4$, equivalent to 0.
- **Path C:** each active column now has oxygens at $c/2$ and $c$, so the oxygen sum is $-2(1.5+1.5+2)=-10$. The total is $-6$, also equivalent to 0.
- **Mixed path:** the oxygen sum is $-2(1.5+1+2)=-9$. The total is $-5$, equivalent to 1.

On paths N and C, half the change is therefore itself an allowed formal polarization of $S_+$. On the mixed path it is not, because the midpoint already sits half a quantum from zero. The number −12.3 μC/cm² is still half of a possible switching charge.

## Why formal charges give the right difference

The electrons of a real oxide do not ride rigidly on the ions. The charge per unit displacement, called the dynamic or Born charge, varies along the path. The difference between the paths nevertheless stays quantized if the material remains insulating.

To see this, follow path N backwards and then path C. The crystal returns to itself, so the electronic Wannier centres return to the same set of positions. While the gap stays open they move continuously, and their sum can have changed only by a whole number of periods. The transported charge is then an integer multiple of $2e$ for doubly filled bands. The value of that integer depends on whether the electrons follow the oxygen.

A chain makes this explicit. Let one doubly filled band move in the potential energy

$$V(r)=-V_a\cos G(r-x)-V_c\cos Gr,\qquad G=\frac{2\pi}{h},$$

where $x$ is the anion position and the cation, with core charge $+2e$, is fixed at the origin. The sum of two cosines of equal period is one cosine, $V=-R\cos G(r-X)$, with

$$Re^{iGX}=V_ae^{iGx}+V_c .$$

This potential is symmetric about its minimum $X$. The lowest band is even about $X$ at both the zone centre and the zone edge, so its Wannier centre is at $X$. Taking the logarithm and differentiating gives

$$\frac{dX}{dx}=\operatorname{Re}\frac{V_ae^{iGx}}{V_ae^{iGx}+V_c}=\frac{V_a(V_a+V_c\cos Gx)}{R^2},\qquad Z^*=-2\frac{dX}{dx}.$$

If $V_a>V_c$, the complex number $V_ae^{iGx}+V_c$ circles the origin once as $x$ advances by $h$. Then $X$ advances by $h$ and the charge $-2e$ is carried with the anion. If $V_a<V_c$, it does not circle the origin, the electrons stay with the cation, and the net transport is zero. The two cases are separated by $V_a=V_c$, where $R$ vanishes at $x=h/2$ and the gap closes.

For the round values $V_a=8$ eV and $V_c=2$ eV, which are not fitted to hafnia, the smallest gap is 5.98 eV. The formula gives $Z^*=-2V_a/(V_a-V_c)=-2.667$ at the midplane and $-2V_a/(V_a+V_c)=-1.600$ in the cation plane. A numerical linear-response calculation returns the same two values. It gives electron shifts of −0.12007 nm on path N and 0.12993 nm on path C, which differ by one period. With $V_a$ and $V_c$ exchanged, the difference is zero. The chain shows that the transported charge is an integer multiple of $2e$; that it equals the formal $-2e$ per oxygen in hafnia is assumed here, not computed.

The resulting $P_s$ values are 59.2 and −64.1 μC/cm². Both have moved by about 10 μC/cm² from the formal-charge values, while their separation is still 123.2 μC/cm². A single static charge does not protect this separation. The value at $S_+$, −2.032, gives 125.2 μC/cm². The midplane value would overstate the quantum by one third.

## Comparison with real films

The cell edges and the oxygen offset are rough values for polar orthorhombic hafnia, and the formal-charge magnitudes are estimates. If the mean oxygen charge along path N were $-2.5e$ instead of $-2e$, the two branches would lie at 61.6 and −61.6 μC/cm², with the same separation. In the real crystal the other ions also shift. If the other four oxygens moved by a rough 0.005 nm between the midpoint of the path and $S_+$, they would contribute 4.9 μC/cm² to $P_s$, with a sign set by their direction. At fixed $c$, a 1% increase of the area $ab$ lowers the quantum by 1.2 μC/cm².

Grain orientation has a larger effect. If isotropically oriented grains all switch by 180° along a fixed polar axis and each takes the sign favoured by the field, the mean projection is

$$\int_0^{\pi/2}\cos\theta\sin\theta\,d\theta=\frac12 .$$

The magnitudes become 24.6 μC/cm² for path N and 37.0 μC/cm² for path C. Between random and perfect alignment, path N covers 25 to 49 μC/cm² and path C covers 37 to 74 μC/cm². In this model, a measured magnitude in the overlap does not identify the path unless the texture and the switching fraction are known. Polar axes leaning into the film plane give a factor below 1/2, and free reorientation among the three cell axes would raise it to 0.83.

With a relative permittivity of 30, an applied 2 MV/cm adds a dielectric polarization of 5.1 μC/cm², which disappears with the field. The field drops 2.0 V across 10 nm. This is too little to align the valence and conduction bands across a gap near 6 eV, and a gap of that size is more than 200 times the thermal energy at 300 K. Leakage through defects is outside this estimate.

A gate stack breaks a stronger assumption, that of zero field. Put 1 nm of SiO₂ in series with the 10 nm film, short the electrodes, treat them as metals, and allow no trapped charge. For uniform polarization $P$,

$$E_ft_f+E_it_i=0,\qquad \varepsilon_0\varepsilon_fE_f+P=\varepsilon_0\varepsilon_iE_i .$$

The first equation gives $E_i=-E_ft_f/t_i$. Inserting it in the second gives

$$E_f=-\frac{P}{\varepsilon_0(\varepsilon_f+\varepsilon_it_f/t_i)} .$$

Here $P$ must match the actual charge at the film's ends. Take ends that are uncharged when the active oxygens sit at their midplanes, so that $P=49.3$ μC/cm² in $S_+$. For these (001) faces this means, for example, half-filled oxygen planes at both ends; a slab of complete planes, Hf at the bottom and O at the top, would have $49.3-246.5=-197.2$ μC/cm². With $\varepsilon_f=30$ and $\varepsilon_i=3.9$, the fields are −8.1 MV/cm in the film and 80.7 MV/cm in the SiO₂. The latter is about eight times a rough breakdown field of 10 MV/cm. A fully poled, uncompensated stack of these dimensions is therefore not a possible operating state. The field has to be lower, for example through trapped charge, domains or incomplete polarization.

## What to do in practice

- **State the path.** Report $P_s$ together with the crystal orientation and the oxygen path, and give the full change $2P_s$ when comparing with switched charge.
- **Follow the path in small steps.** To select the nearest branch safely, each step must change $P$ by less than $e/(ab)$. If all four active oxygens move by $s$ with formal charges, then $8es/(abc)<e/(ab)$, so $s<c/8$, or about 0.06 nm here. Larger dynamic charges require shorter steps: with the chain's midplane value $-2.667$ the bound is about 0.047 nm.
- **Check the gap at every step.** If it closes, the argument for a quantized difference fails.
- **Do not choose the physical path by the size of $P_s$.** Both paths are allowed by the bulk polarization. Which one a film follows depends on barriers, domain walls and kinetics, which this electrostatic model does not contain.

The numerical output below lists the values used here.

## Computed results

```
Cell edges a, b, c: 0.52, 0.50, 0.50 nm
Oxygen offset delta: 0.050 nm; column period h: 0.250 nm
Cell volume: 0.130 nm^3; column area: 0.130 nm^2
Conversion of 1 e/nm^2: 16.022 uC/cm^2
O displacement, path N: -0.100 nm
O displacement, path C: 0.150 nm
Change S- to S+, path N: 98.6 uC/cm^2
Change S- to S+, path C: -147.9 uC/cm^2
Difference of changes: 246.5 uC/cm^2
Ps of S+, path N: 49.3 uC/cm^2
Ps of S+, path C: -73.9 uC/cm^2
Difference of Ps: 123.2 uC/cm^2
Cell quantum e/(ab): 61.6 uC/cm^2
Spin-paired quantum 2e/(ab): 123.2 uC/cm^2
Mixed path, change: -24.6 uC/cm^2
Mixed path, half change: -12.3 uC/cm^2
Midpoint dipole/(ec) modulo 2, N, C, mixed: 0, 0, 1
Finite column: 12 cells, O ions moved end to end: 1
Finite-column difference: 246.5 uC/cm^2
Chain potentials, anion, cation: 8.0, 2.0 eV
Smallest chain gap on the cycle: 5.98 eV
Dynamic O charge at midplane: -2.667 e
Dynamic O charge at Hf plane: -1.600 e
Dynamic O charge at S+: -2.032 e
Electron centre shift, path N: -0.12007 nm
Electron centre shift, path C: 0.12993 nm
Centre shift difference / h: 1.000000
Same with potentials exchanged: 0.000000
Quantum-chain Ps, path N: 59.2 uC/cm^2
Quantum-chain Ps, path C: -64.1 uC/cm^2
Quantum-chain Ps difference: 123.2 uC/cm^2
Static S+ charge used on whole path, Ps difference: 125.2 uC/cm^2
Applied field: 2.0 MV/cm
Field work S- to S+ per cell, path N: 0.160 eV
Field work S- to S+ per cell, path C: -0.240 eV
Other O shift 0.005 nm contributes: 4.9 uC/cm^2
Film relative permittivity (rough): 30
Dielectric polarization at the field: 5.1 uC/cm^2
Quantum change for 1% area strain: 1.22 uC/cm^2
Random-grain factor: 0.500
Random-grain Ps, path N: 24.6 uC/cm^2
Random-grain |Ps|, path C: 37.0 uC/cm^2
Thermal energy at 300 K: 0.0259 eV
Chain gap / thermal energy: 231
Voltage across 10 nm film: 2.0 V
SiO2 layer: 1.0 nm, relative permittivity 3.9
Depolarizing field in film: -8.1 MV/cm
Field in SiO2: 80.7 MV/cm
Rough SiO2 breakdown field: 10 MV/cm
SiO2 field / breakdown field: 8.1
```
